**Parratt's recursion against transfer matrices for an Al$_2$O$_3$/HfO$_2$ laminate**

The program computes the reflectivity $R=|X_0|^2$ of five bilayers on silicon, where $X_j$ is the upward-to-downward wave ratio just above the lower interface of medium $j$. It asserts that the recursion and the matrix product for $(E,E')$ agree over a scan from 0.05° to 3.0°; the largest amplitude difference is $8\times10^{-16}$. It also asserts the induction step symbolically and agreement with a numerical integration of the wave equation at three angles. Further assertions cover total reflection without absorption, the sign choice of the normal wave number $k$, and the overflow of unscaled matrices with its cure. The Bragg peaks are found at 0.790° and 1.486°, with $R=0.126$ and 0.0102. Interface grading of 0.4 nm lowers them by 15% and 49%; the program asserts that the remaining fractions lie within 5% of the single-scattering factor $e^{-q^2\sigma^2}$, with $\sigma$ the grading width and $q=2\pi m/\Lambda$ for order $m$ and period $\Lambda$.

## Numerical check

```python
# RESULT UNDER TEST
# For a stack of flat layers with sharp interfaces, Parratt's recursion
#   X_j = (r_j + Y) / (1 + r_j Y),  Y = X_{j+1} exp(2 i k_{j+1} d_{j+1}),
#   r_j = (k_j - k_{j+1}) / (k_j + k_{j+1}),  X_substrate = 0,
# gives the same reflection amplitude X_0 as the product of transfer matrices
# for the field E and its depth derivative E'.  Reflectivity R = |X_0|^2.
# SYMBOLS
#   theta : grazing angle (degrees);  d : layer thickness (nm)
#   rho   : complex scattering-length density (nm^-2), r_e * sum n (f1 - i f2)
#   k     : normal wave number (nm^-1), k^2 = (k0 sin theta)^2 - 4 pi rho
#   X_j   : upward/downward wave ratio in medium j just above its lower interface
# Time factor exp(-i omega t); depth grows into the sample; s polarization.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ndtr

r_e = const.physical_constants["classical electron radius"][0] * 1e9  # nm
wavelength = 0.15406        # nm, Cu K-alpha1
wavelength_2 = 0.15444      # nm, Cu K-alpha2

# Rough scattering factors f1 - i f2 near 8 keV, and molar masses in g/mol
factor = {"Hf": 66.0 - 5.0j, "Al": 13.2 - 0.25j,
          "Si": 14.25 - 0.33j, "O": 8.05 - 0.03j}
mass = {"Hf": 178.49, "Al": 26.982, "Si": 28.085, "O": 15.999}
# Rough densities in g/cm^3 and formula units
material = {"HfO2": (9.5, {"Hf": 1, "O": 2}),
            "Al2O3": (3.0, {"Al": 2, "O": 3}),
            "Si": (2.33, {"Si": 1}),
            "SiO2": (2.2, {"Si": 1, "O": 2})}


def scattering_density(name):
    density, formula = material[name]
    molar = sum(c * mass[a] for a, c in formula.items())
    units_per_nm3 = density * const.N_A / molar * 1e-21
    return r_e * units_per_nm3 * sum(c * factor[a] for a, c in formula.items())


sld = {name: scattering_density(name) for name in material}
d_hf, d_al, n_bilayers = 2.0, 4.0, 5
period = d_hf + d_al


def laminate(n, rho_hf=sld["HfO2"]):
    rho = np.array([0j] + [rho_hf, sld["Al2O3"]] * n + [sld["Si"]])
    d = np.array([0.0] + [d_hf, d_al] * n + [0.0])
    return rho, d


def normal_k(theta, rho, lam=wavelength):
    s = np.sin(np.radians(np.atleast_1d(theta)))
    return np.sqrt((2 * np.pi / lam * s)**2 - 4 * np.pi * rho[:, None] + 0j)


def parratt(k, d, eps=None, trace=None):
    """Recursion from the substrate up; eps is given for p polarization."""
    w = k if eps is None else k / eps[:, None]
    X = np.zeros(k.shape[1], complex)
    for j in range(len(k) - 2, -1, -1):
        r = (w[j] - w[j + 1]) / (w[j] + w[j + 1])
        Y = X * np.exp(2j * k[j + 1] * d[j + 1])
        X = (r + Y) / (1 + r * Y)
        if trace is not None:
            trace.append((j, r[0], X[0]))
    return X


def wave_ratio(k_top, E, dE):
    return (1j * k_top * E - dE) / (1j * k_top * E + dE)


def matrix_amplitude(k, d, scaled=False):
    """Product of matrices carrying (E, E') from layer bottom to layer top."""
    total = np.tile(np.eye(2, dtype=complex), (k.shape[1], 1, 1))
    for kj, dj in zip(k[1:-1], d[1:-1]):
        if scaled:                       # every entry times exp(i k d)
            p2 = np.exp(2j * kj * dj)
            c, s = (1 + p2) / 2, (p2 - 1) / 2j
        else:
            c, s = np.cos(kj * dj), np.sin(kj * dj)
        m = np.empty_like(total)
        m[:, 0, 0], m[:, 0, 1] = c, -s / kj
        m[:, 1, 0], m[:, 1, 1] = kj * s, c
        total = total @ m
    E = total[:, 0, 0] + total[:, 0, 1] * 1j * k[-1]
    dE = total[:, 1, 0] + total[:, 1, 1] * 1j * k[-1]
    return wave_ratio(k[0], E, dE)


def integrated_amplitude(theta, rho, d):
    """Direct numerical integration of E'' = -k^2 E, substrate to surface."""
    k = normal_k(theta, rho)[:, 0]
    y = np.array([1.0 + 0j, 1j * k[-1]])
    for kj, dj in zip(k[-2:0:-1], d[-2:0:-1]):
        sol = solve_ivp(lambda z, v, q=kj**2: np.array([v[1], -q * v[0]]),
                        (dj, 0.0), y, method="DOP853", rtol=1e-11, atol=1e-13)
        assert sol.success
        y = sol.y[:, -1]
    return wave_ratio(k[0], y[0], y[1])


def reflectivity(theta, rho, d, lam=wavelength):
    return np.abs(parratt(normal_k(theta, rho, lam), d))**2


rho, d = laminate(n_bilayers)

# Symbolic induction step: one matrix and one interface make one Parratt step
ka, kb, Xs, p = sp.symbols("k_a k_b X p", nonzero=True)
cos_s, sin_s = (p + 1 / p) / 2, (p - 1 / p) / (2 * sp.I)
E_low, dE_low = 1 + Xs, sp.I * kb * (1 - Xs)
E_up = cos_s * E_low - sin_s / kb * dE_low
dE_up = kb * sin_s * E_low + cos_s * dE_low
step_num = (ka - kb) + (ka + kb) * Xs * p**2
step_den = (ka + kb) + (ka - kb) * Xs * p**2
assert sp.expand((sp.I * ka * E_up - dE_up) * step_den
                 - (sp.I * ka * E_up + dE_up) * step_num) == 0

# Full scan: recursion against transfer matrices
scan = np.linspace(0.05, 3.0, 2951)
k_scan = normal_k(scan, rho)
X_par, X_mat = parratt(k_scan, d), matrix_amplitude(k_scan, d)
amp_diff = np.max(np.abs(X_par - X_mat))
rel_diff = np.max(np.abs(np.abs(X_mat)**2 / np.abs(X_par)**2 - 1))
assert amp_diff < 1e-12 and rel_diff < 1e-8

# Bragg peaks: numerical maxima against the refraction-corrected law
k0 = 2 * np.pi / wavelength
rho_mean = (d_hf * sld["HfO2"].real + d_al * sld["Al2O3"].real) / period


def bragg_angle(m):
    return np.degrees(np.arcsin(np.sqrt((m * np.pi / period)**2
                                        + 4 * np.pi * rho_mean) / k0))


def find_peak(m, n):
    grid = np.linspace(bragg_angle(m - 0.15), bragg_angle(m + 0.15), 4001)
    i = np.argmax(reflectivity(grid, *laminate(n)))
    assert 0 < i < len(grid) - 1
    k_mean = np.sqrt((k0 * np.sin(np.radians(grid[i])))**2
                     - 4 * np.pi * rho_mean)
    return grid[i], k_mean * period / np.pi      # angle, effective order


peak1, order1 = find_peak(1, n_bilayers)
peak2, order2 = find_peak(2, n_bilayers)
long_order2 = find_peak(2, 20)[1]
assert abs(order1 - 1) < 0.06 and abs(order2 - 2) < 0.06
assert abs(long_order2 - 2) < 0.005
between = np.linspace(peak1, peak2, 8001)
dip = between[np.argmin(reflectivity(between, rho, d))]
marks = np.array([peak1, dip, peak2])
R_marks = reflectivity(marks, rho, d)

# Third road: the wave equation integrated numerically
X_ode = np.array([integrated_amplitude(t, rho, d) for t in marks])
ode_diff = np.max(np.abs(X_ode - parratt(normal_k(marks, rho), d)))
assert ode_diff < 1e-8

# Without absorption, reflection below the silicon critical angle is total
R_total = reflectivity(0.15, rho.real, d)[0]
assert abs(R_total - 1) < 1e-10

# Sign of k: essential in the substrate; immaterial in an interior layer,
# unless the layer is so thick that exp(2ikd) overflows for Im k < 0
k_flip = k_scan.copy()
k_flip[3] *= -1
assert np.max(np.abs(parratt(k_flip, d) - X_par)) < 1e-9
k_wrong = normal_k(marks, rho)
k_wrong[-1] *= -1
R_wrong = np.abs(parratt(k_wrong, d))**2
assert np.all(np.abs(R_wrong / R_marks - 1) > 0.1)

# Thick evanescent layer: plain matrices overflow, scaled ones do not
thick = 5000.0
rho_t = np.array([0j, sld["HfO2"], sld["Si"]])
d_t = np.array([0.0, thick, 0.0])
k_t = normal_k(0.1, rho_t)
bare = (k_t[0] - k_t[1]) / (k_t[0] + k_t[1])
with np.errstate(all="ignore"):
    plain = matrix_amplitude(k_t, d_t)
assert not np.isfinite(plain[0])
assert abs(parratt(k_t, d_t) - bare)[0] < 1e-12
assert abs(matrix_amplitude(k_t, d_t, scaled=True) - bare)[0] < 1e-12

# Neglected effects, sized with the same recursion
sigma = 0.4                  # nm, rough width of the interface grading


def graded(theta, h):
    total = d.sum() + 10 * sigma
    n = int(round(total / h))
    z = -5 * sigma + (np.arange(n) + 0.5) * total / n
    z_int = np.cumsum(d)[:-1]
    prof = sum((rho[j + 1] - rho[j]) * ndtr((z - z_int[j]) / sigma)
               for j in range(len(z_int)))
    return reflectivity(theta, np.concatenate(([0j], prof, [rho[-1]])),
                        np.concatenate(([0.0], np.full(n, total / n), [0.0])))


R_graded = graded(marks, 0.02)
assert np.max(np.abs(graded(marks[[0, 2]], 0.04) / R_graded[[0, 2]] - 1)) < 2e-3
damping = np.exp(-(2 * np.pi * np.array([1, 2]) / period * sigma)**2)
ratio = R_graded[[0, 2]] / R_marks[[0, 2]]
assert np.max(np.abs(ratio / damping - 1)) < 0.05

oxide = 1.0                  # nm
R_oxide = reflectivity(marks, np.insert(rho, -1, sld["SiO2"]),
                       np.insert(d, -1, oxide))
fwhm = 0.02                  # degrees in theta
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
spread = fwhm / np.sqrt(8 * np.log(2))
R_resol = np.array([weights @ reflectivity(t + spread * nodes, rho, d)
                    for t in marks]) / weights.sum()
R_line2 = (2 * R_marks + reflectivity(marks, rho, d, wavelength_2)) / 3
eps = 1 - wavelength**2 * rho / np.pi
R_p = np.abs(parratt(normal_k(marks, rho), d, eps))**2
R_dense = reflectivity(marks, *laminate(n_bilayers, 0.95 * sld["HfO2"]))
beam, sample = 0.1, 20.0     # mm
fill_angle = np.degrees(np.arcsin(beam / sample))
critical = np.degrees(np.sqrt(wavelength**2 * sld["HfO2"].real / np.pi))
captured = min(1.0, sample * np.sin(np.radians(critical)) / beam)

# Printed results
print(f"wavelength {wavelength} nm; classical electron radius {r_e:.5e} nm")
print(f"{n_bilayers} bilayers: HfO2 {d_hf} nm on Al2O3 {d_al} nm; "
      f"period {period} nm; total {d.sum()} nm")
print("rough f1, f2 (electrons): " + "; ".join(
    f"{a} {f.real:g}, {-f.imag:g}" for a, f in factor.items()))
for name, value in sld.items():
    db = wavelength**2 * value / (2 * np.pi)
    print(f"{name}: {material[name][0]} g/cm3, Re rho {value.real:.4e} nm^-2, "
          f"delta {db.real:.3e}, beta {-db.imag:.2e}")
print(f"critical angle of HfO2: {critical:.4f} deg")
for m, t, order, R in ((1, peak1, order1, R_marks[0]),
                       (2, peak2, order2, R_marks[2])):
    plain_period = m * wavelength / (2 * np.sin(np.radians(t)))
    print(f"peak {m}: theta {t:.4f} deg (law {bragg_angle(m):.4f}), R {R:.4e}, "
          f"effective order {order:.4f}")
    print(f"  period, plain Bragg {plain_period:.3f} nm; "
          f"refraction-corrected {m * period / order:.3f} nm")
print(f"effective order of peak 2 with 20 bilayers: {long_order2:.4f}")
print(f"deepest minimum between peaks: {dip:.4f} deg, R {R_marks[1]:.3e}")

print("recursion at peak 1: k in nm^-1, round-trip factor exp(2ikd)")
k_peak = normal_k(peak1, rho)
for name, j in (("vacuum", 0), ("HfO2", 1), ("Al2O3", 2), ("Si", len(d) - 1)):
    tail = f", factor {np.exp(2j * k_peak[j, 0] * d[j]):.5f}" if d[j] else ""
    print(f"  k {name}: {k_peak[j, 0]:.6f}{tail}")
trace = []
parratt(k_peak, d, trace=trace)
for j, r, X in trace:
    print(f"  j={j:2d}: r {r:.5f}, X {X:.5f}, |X|^2 {abs(X)**2:.5f}")

print("theta (deg), R by Parratt, R by matrices")
for t in (0.2, 0.4, 0.6, 1.0, 2.0):
    kt = normal_k(t, rho)
    print(f"  {t:.1f}  {abs(parratt(kt, d)[0])**2:.8e}  "
          f"{abs(matrix_amplitude(kt, d)[0])**2:.8e}")
print(f"scan {scan[0]}-{scan[-1]} deg, {len(scan)} angles: max amplitude "
      f"difference {amp_diff:.1e}, relative in R {rel_diff:.1e}")
print(f"max amplitude difference from integrated wave equation: {ode_diff:.1e}")
print(f"R without absorption at 0.15 deg: {R_total:.10f}")
print(f"{thick:.0f} nm HfO2 at 0.1 deg: Im(k)d = {k_t[1, 0].imag * thick:.0f}; "
      f"Parratt R {abs(parratt(k_t, d_t)[0])**2:.5f}, plain matrix overflows")

print("change of R in % at peak 1, minimum, peak 2:")
for label, R_new in ((f"grading {sigma} nm", R_graded),
                     (f"native SiO2 {oxide} nm", R_oxide),
                     (f"resolution {fwhm} deg FWHM", R_resol),
                     ("K-alpha2 at half weight of K-alpha1", R_line2),
                     ("p instead of s polarization", R_p),
                     ("HfO2 density 5 % lower", R_dense)):
    change = 100 * (R_new / R_marks - 1)
    print(f"  {label}: " + ", ".join(f"{c:+.2f}" for c in change))
print(f"graded/sharp at peaks: {ratio[0]:.4f}, {ratio[1]:.4f}; "
      f"exp(-q^2 sigma^2): {damping[0]:.4f}, {damping[1]:.4f}")
print(f"footprint, {beam} mm beam on {sample:.0f} mm sample: full capture above "
      f"{fill_angle:.3f} deg; captured at critical angle {captured:.3f}")
print("every check passed")
```

It prints:

```
wavelength 0.15406 nm; classical electron radius 2.81794e-06 nm
5 bilayers: HfO2 2.0 nm on Al2O3 4.0 nm; period 6.0 nm; total 30.0 nm
rough f1, f2 (electrons): Hf 66, 5; Al 13.2, 0.25; Si 14.25, 0.33; O 8.05, 0.03
HfO2: 9.5 g/cm3, Re rho 6.2881e-03 nm^-2, delta 2.375e-05, beta 1.46e-06
Al2O3: 3.0 g/cm3, Re rho 2.5240e-03 nm^-2, delta 9.534e-06, beta 1.11e-07
Si: 2.33 g/cm3, Re rho 2.0062e-03 nm^-2, delta 7.578e-06, beta 1.76e-07
SiO2: 2.2 g/cm3, Re rho 1.8859e-03 nm^-2, delta 7.124e-06, beta 9.15e-08
critical angle of HfO2: 0.3949 deg
peak 1: theta 0.7903 deg (law 0.7968), R 1.2636e-01, effective order 0.9904
  period, plain Bragg 5.585 nm; refraction-corrected 6.058 nm
peak 2: theta 1.4857 deg (law 1.5029), R 1.0164e-02, effective order 1.9762
  period, plain Bragg 5.942 nm; refraction-corrected 6.072 nm
effective order of peak 2 with 20 bilayers: 1.9981
deepest minimum between peaks: 1.3626 deg, R 4.828e-05
recursion at peak 1: k in nm^-1, round-trip factor exp(2ikd)
  k vacuum: 0.562520+0.000000j
  k HfO2: 0.487272+0.004997j, factor -0.36202+0.91091j
  k Al2O3: 0.533583+0.000347j, factor -0.42812-0.90066j
  k Si: 0.539646+0.000541j
  j=10: r -0.00565-0.00018j, X -0.00565-0.00018j, |X|^2 0.00003
  j= 9: r -0.04534+0.00479j, X -0.04309+0.00995j, |X|^2 0.00196
  j= 8: r 0.04534-0.00479j, X 0.05197-0.04754j, |X|^2 0.00496
  j= 7: r -0.04534+0.00479j, X -0.11008-0.02150j, |X|^2 0.01258
  j= 6: r 0.04534-0.00479j, X 0.10497-0.09660j, |X|^2 0.02035
  j= 5: r -0.04534+0.00479j, X -0.17626-0.04778j, |X|^2 0.03335
  j= 4: r 0.04534-0.00479j, X 0.15306-0.14637j, |X|^2 0.04485
  j= 3: r -0.04534+0.00479j, X -0.24063-0.06916j, |X|^2 0.06269
  j= 2: r 0.04534-0.00479j, X 0.19617-0.19592j, |X|^2 0.07687
  j= 1: r -0.04534+0.00479j, X -0.30233-0.08606j, |X|^2 0.09881
  j= 0: r 0.07165-0.00510j, X 0.26077-0.24158j, |X|^2 0.12636
theta (deg), R by Parratt, R by matrices
  0.2  9.20660362e-01  9.20660362e-01
  0.4  6.41746311e-02  6.41746311e-02
  0.6  1.99896696e-02  1.99896696e-02
  1.0  6.34733970e-03  6.34733970e-03
  2.0  8.57586181e-05  8.57586181e-05
scan 0.05-3.0 deg, 2951 angles: max amplitude difference 8.2e-16, relative in R 4.5e-13
max amplitude difference from integrated wave equation: 2.3e-12
R without absorption at 0.15 deg: 1.0000000000
5000 nm HfO2 at 0.1 deg: Im(k)d = 1360; Parratt R 0.96833, plain matrix overflows
change of R in % at peak 1, minimum, peak 2:
  grading 0.4 nm: -14.52, -44.92, -49.14
  native SiO2 1.0 nm: -0.45, -17.69, -0.04
  resolution 0.02 deg FWHM: -1.10, +184.71, -1.15
  K-alpha2 at half weight of K-alpha1: -0.02, +9.68, -0.07
  p instead of s polarization: -0.06, -0.22, -0.25
  HfO2 density 5 % lower: -13.71, -2.33, -15.06
graded/sharp at peaks: 0.8548, 0.5086; exp(-q^2 sigma^2): 0.8391, 0.4957
footprint, 0.1 mm beam on 20 mm sample: full capture above 0.286 deg; captured at critical angle 1.000
every check passed
```
